# Why GW Merges Two Addition Peaks in the One-Electron Hubbard Dimer: a numerical check

```python
# Result under test: for one spin-up electron in the bonding orbital of a
# Hubbard dimer, the exact spin-down addition spectrum tends to peaks at 0 and U
# when t/U -> 0, while GW with W fixed at its RPA form for the noninteracting
# gap 2t, and U written as a spin-independent interaction, collapses to one peak
# at U/2, because this RPA suppresses the variance of the site occupation.
# Updating W along with G removes the collapse; that case is not computed here.
# t: hopping, U: on-site repulsion, site level 0, hbar = 1.
# h: RPA charge-oscillation energy, A: strength of the correlation self-energy.
import numpy as np
from scipy.integrate import solve_ivp

SIGNS = np.array([[1.0, -1.0], [-1.0, 1.0]])
ORB = np.array([[1.0, 1.0], [1.0, -1.0]]) / np.sqrt(2)  # rows: bonding, antibonding

# Fock space; modes: site 1 up, site 2 up, site 1 down, site 2 down
def annihilator(mode):
    result = np.eye(1)
    for k in range(4):
        if k < mode:
            factor = np.diag([1.0, -1.0])
        elif k == mode:
            factor = np.array([[0.0, 1.0], [0.0, 0.0]])
        else:
            factor = np.eye(2)
        result = np.kron(result, factor)
    return result

C = [annihilator(k) for k in range(4)]
N = [c.T @ c for c in C]
N_UP = np.diag(N[0] + N[1])
N_DOWN = np.diag(N[2] + N[3])

def hamiltonian(t, U):
    hop = C[0].T @ C[1] + C[2].T @ C[3]
    return -t * (hop + hop.T) + U * (N[0] @ N[2] + N[1] @ N[3])

def sector(up, down):
    return np.where((np.abs(N_UP - up) < 0.1) & (np.abs(N_DOWN - down) < 0.1))[0]

def one_electron_ground(t, U):
    idx = sector(1, 0)
    e, v = np.linalg.eigh(hamiltonian(t, U)[np.ix_(idx, idx)])
    psi = np.zeros(16)
    psi[idx] = v[:, 0]
    return e[0], psi

def addition(t, U, amplitudes, energy, psi):
    # poles and weights for adding a spin-down electron; degenerate poles merged
    idx = sector(1, 1)
    e, v = np.linalg.eigh(hamiltonian(t, U)[np.ix_(idx, idx)])
    added = (amplitudes[0] * C[2].T + amplitudes[1] * C[3].T) @ psi
    weights = (v.T @ added[idx])**2
    merged = []
    for x, w in zip(e - energy, weights):
        if merged and abs(x - merged[-1][0]) < 1e-9:
            merged[-1][1] += w
        else:
            merged.append([x, w])
    kept = np.array([m for m in merged if m[1] > 1e-10])
    return kept[:, 0], kept[:, 1]

def rpa(t, U):
    h = np.sqrt(4 * t**2 + 2 * U * t)
    return h, U**2 * t / (2 * h)

def gw_poles(t, U, orbital, start_shift, boson, strength):
    # one-pole self-energy written as coupling to one extra level
    level = [-t, t]
    coupling = np.sqrt(strength)
    matrix = np.array([[level[orbital] + U / 2, coupling],
                       [coupling, level[1 - orbital] + start_shift + boson]])
    e, v = np.linalg.eigh(matrix)
    return e, v[0]**2

def iterated_poles(t, U, orbital, boson, strength, length=60):
    # G iterated at fixed W, with every spin-down pole counted as empty:
    # the self-energy contains G itself, giving a chain
    k = np.arange(length)
    level = np.where((k + orbital) % 2 == 0, -t, t) + U / 2 + k * boson
    off = np.full(length - 1, np.sqrt(strength))
    e, v = np.linalg.eigh(np.diag(level) + np.diag(off, 1) + np.diag(off, -1))
    return e, v[0]**2

def site_spectrum(pair):
    return (np.concatenate([p[0] for p in pair]),
            np.concatenate([p[1] for p in pair]) / 2)

def moment(spectrum, centre, order):
    return np.sum(spectrum[1] * (spectrum[0] - centre)**order)

def frequency_grid(n=2000, scale=1.5):
    theta = (np.arange(n) + 0.5) * 2 * np.pi / n - np.pi
    x = np.tan(theta / 2)
    return scale * x, scale * (1 + x**2) * np.pi / n

def bare_green(z, t, shift=0.0):
    return sum(np.outer(ORB[s], ORB[s])[None] / (z - e - shift)[:, None, None]
               for s, e in enumerate([-t, t]))

# ---- tests at a generic point ----
t, U = 0.7, 3.0
h, A = rpa(t, U)
freq, step = frequency_grid()

# bare polarizability from the product of two Green functions
for nu in (0.0, 0.9, 2.3):
    product = bare_green(1j * (freq + nu), t) * bare_green(1j * freq, t)
    numeric = np.einsum('w,wij->ij', step, product) / (2 * np.pi)
    assert np.allclose(numeric, SIGNS * t / (-nu**2 - 4 * t**2), atol=1e-9)

# screened interaction by matrix inversion, RPA variance by quadrature
P = SIGNS[None] * (t / (-freq**2 - 4 * t**2))[:, None, None]
inverse = np.linalg.inv(np.eye(2)[None] - U * P)
W_c = U * inverse - U * np.eye(2)[None]
assert np.allclose(W_c, SIGNS * (U**2 * t / (-freq**2 - h**2))[:, None, None],
                   atol=1e-10)
rpa_variance = -np.sum(step * (inverse @ P)[:, 0, 0]) / (2 * np.pi)
assert abs(rpa_variance - t / (2 * h)) < 1e-9

# GW self-energy by frequency convolution, then Dyson equation
h0 = np.array([[0.0, -t], [-t, 0.0]])
for shift in (0.0, U / 2):
    for y in (0.4, 1.7):
        z = -2.0 + 1j * y
        integrand = bare_green(z + 1j * freq, t, shift) * W_c
        sigma = -np.einsum('w,wij->ij', step, integrand) / (2 * np.pi)
        dyson = np.linalg.inv((z - U / 2) * np.eye(2) - h0 - sigma)
        poles = np.zeros((2, 2), complex)
        for s in (0, 1):
            e, w = gw_poles(t, U, s, shift, h, A)
            poles += np.outer(ORB[s], ORB[s]) * np.sum(w / (z - e))
        assert np.allclose(dyson, poles, atol=1e-9)

# a kick on site 1: self-repelling classical cloud versus the true electron
kick = 1e-4
times = np.linspace(0, 8, 81)
def cloud(_, c):
    return -1j * np.array([U * abs(c[0])**2 * c[0] - t * c[1],
                           U * abs(c[1])**2 * c[1] - t * c[0]])
start = np.array([np.exp(-1j * kick), 1.0]) / np.sqrt(2)
run = solve_ivp(cloud, (0, 8), start, t_eval=times, rtol=1e-11, atol=1e-13,
                method='DOP853')
assert run.success
cloud_change = np.abs(run.y[0])**2 - 0.5
assert np.allclose(cloud_change, -kick * t / h * np.sin(h * times), atol=1e-3 * kick)
energy, psi = one_electron_ground(t, U)
e_all, v_all = np.linalg.eigh(hamiltonian(t, U))
kicked = np.exp(-1j * kick * np.diag(N[0])) * psi
true_change = []
for tau in times:
    moved = v_all @ (np.exp(-1j * e_all * tau) * (v_all.T @ kicked))
    true_change.append(np.vdot(moved, N[0] @ moved).real - 0.5)
assert np.allclose(true_change, -kick / 2 * np.sin(2 * t * times), atol=1e-3 * kick)

# control: only the density response is replaced by the exact one
for s in (0, 1):
    exact = addition(t, U, ORB[s], energy, psi)
    control = gw_poles(t, U, s, U / 2, 2 * t, U**2 / 4)
    assert np.allclose(exact[0], control[0], atol=1e-10)
    assert np.allclose(exact[1], control[1], atol=1e-10)

# localized electron at t = 0: mean field is correct on both sites
localized = C[0].T @ np.eye(16)[0]
for site in (0, 1):
    e, w = addition(0.0, U, np.eye(2)[site], 0.0, localized)
    mean_field = U * (localized @ N[site] @ localized)
    assert len(e) == 1 and abs(e[0] - mean_field) < 1e-12 and abs(w[0] - 1) < 1e-12

# ---- approach to the atomic limit, energies in units of U ----
def show(label, spectrum):
    print(label + ": " + ", ".join(f"{e:.5f} U (weight {w:.5f})"
                                  for e, w in zip(*spectrum)))

U = 1.0
window = 0.1
print("Energies in units of U; poles are for the bonding orbital")
for t in (1e-2, 1e-4, 1e-6, 1e-8):
    h, A = rpa(t, U)
    energy, psi = one_electron_ground(t, U)
    n1 = psi @ N[0] @ psi
    variance = psi @ N[0] @ N[0] @ psi - n1**2
    exact = [addition(t, U, ORB[s], energy, psi) for s in (0, 1)]
    bare = [gw_poles(t, U, s, 0.0, h, A) for s in (0, 1)]
    mean = [gw_poles(t, U, s, U / 2, h, A) for s in (0, 1)]
    iterated = [iterated_poles(t, U, s, h, A) for s in (0, 1)]
    exact_site = site_spectrum(exact)
    assert abs(moment(exact_site, 0, 1) - U * n1) < 1e-9
    assert abs(moment(exact_site, U / 2, 2) - t**2 - U**2 * variance) < 1e-9
    inside = []
    for pair in (bare, mean, iterated):
        spectrum = site_spectrum(pair)
        assert abs(moment(spectrum, 0, 1) - U / 2) < 1e-9
        assert abs(moment(spectrum, U / 2, 2) - t**2 - U**2 * t / (2 * h)) < 1e-9
        near = np.abs(spectrum[0] - U / 2) < window * U
        inside.append(np.sum(spectrum[1][near]))
    print(f"t/U = {t:.0e}: h = {h:.6f} U, A = {A:.4e} U^2")
    print(f"  occupation variance: exact {variance:.5f}, RPA {t / (2 * h):.4e}")
    show("  exact", exact[0])
    show("  GW, noninteracting G", bare[0])
    show("  GW, mean-field G", mean[0])
    print(f"  site-spectrum standard deviation: exact "
          f"{np.sqrt(moment(exact_site, U / 2, 2)):.5f} U, GW "
          f"{np.sqrt(moment(site_spectrum(mean), U / 2, 2)):.5f} U")
    print(f"  GW site weight within {window} U of U/2: noninteracting G "
          f"{inside[0]:.5f}, mean-field G {inside[1]:.5f}, "
          f"iterated G {inside[2]:.5f}")

# limiting behaviour, checked at the smallest t
assert np.allclose(exact[0][0], [0, U], atol=1e-6)
assert np.allclose(exact[0][1], [0.5, 0.5], atol=1e-6)
assert min(inside) > 0.99
assert abs(A / (U**2 * np.sqrt(t / (8 * U))) - 1) < 1e-3
assert abs(bare[0][1][0] / np.sqrt(2 * t / U) - 1) < 2e-3
gap = mean[0][0][1] - mean[0][0][0]
assert abs(gap / (2 * U * (t / (8 * U))**0.25) - 1) < 1e-3

# exact response with the three choices of G
right = gw_poles(t, U, 0, U / 2, 2 * t, U**2 / 4)
wrong = gw_poles(t, U, 0, 0.0, 2 * t, U**2 / 4)
assert np.allclose(wrong[0], U * (1 + np.array([-1, 1]) * np.sqrt(5)) / 4, atol=1e-6)
band = iterated_poles(t, U, 0, 2 * t, U**2 / 4, length=400)
half_width = (band[0][-1] - band[0][0]) / 2
fourth_band = moment(band, U / 2, 4)
fourth_exact = moment(exact_site, U / 2, 4)
assert abs(half_width - U) < 1e-3
# integrated weight of a semicircle of half-width U, up to finite-chain steps
for x in (-0.6, -0.2, 0.3, 0.7):
    cumulative = np.sum(band[1][band[0] < U / 2 + x * U])
    semicircle = 0.5 + (x * np.sqrt(1 - x**2) + np.arcsin(x)) / np.pi
    assert abs(cumulative - semicircle) < 0.01
print(f"Exact density response in place of RPA, t/U = {t:.0e}")
show("  mean-field G", right)
show("  noninteracting G", wrong)
print(f"  iterated G: band half-width {half_width:.4f} U")
print(f"  fourth central moment: iterated G {fourth_band:.5f} U^4, "
      f"exact {fourth_exact:.5f} U^4")
print("all assertions hold")
```

Running it gives:

```
Energies in units of U; poles are for the bonding orbital
t/U = 1e-02: h = 0.142829 U, A = 3.5007e-02 U^2
  occupation variance: exact 0.25000, RPA 3.5007e-02
  exact: 0.00960 U (weight 0.51998), 1.01040 U (weight 0.48002)
  GW, noninteracting G: 0.06956 U (weight 0.16530), 0.57326 U (weight 0.83470)
  GW, mean-field G: 0.36737 U (weight 0.69950), 0.77546 U (weight 0.30050)
  site-spectrum standard deviation: exact 0.50010 U, GW 0.18737 U
  GW site weight within 0.1 U of U/2: noninteracting G 0.84482, mean-field G 0.00000, iterated G 0.30370
t/U = 1e-04: h = 0.014144 U, A = 3.5352e-03 U^2
  occupation variance: exact 0.25000, RPA 3.5352e-03
  exact: 0.00010 U (weight 0.50020), 1.00010 U (weight 0.49980)
  GW, noninteracting G: 0.00707 U (weight 0.01435), 0.50707 U (weight 0.98565)
  GW, mean-field G: 0.44718 U (weight 0.55988), 0.56696 U (weight 0.44012)
  site-spectrum standard deviation: exact 0.50000 U, GW 0.05946 U
  GW site weight within 0.1 U of U/2: noninteracting G 0.98566, mean-field G 1.00000, iterated G 0.95704
t/U = 1e-06: h = 0.001414 U, A = 3.5355e-04 U^2
  occupation variance: exact 0.25000, RPA 3.5355e-04
  exact: 0.00000 U (weight 0.50000), 1.00000 U (weight 0.50000)
  GW, noninteracting G: 0.00071 U (weight 0.00142), 0.50071 U (weight 0.99858)
  GW, mean-field G: 0.48189 U (weight 0.51882), 0.51952 U (weight 0.48118)
  site-spectrum standard deviation: exact 0.50000 U, GW 0.01880 U
  GW site weight within 0.1 U of U/2: noninteracting G 0.99858, mean-field G 1.00000, iterated G 1.00000
t/U = 1e-08: h = 0.000141 U, A = 3.5355e-05 U^2
  occupation variance: exact 0.25000, RPA 3.5355e-05
  exact: 0.00000 U (weight 0.50000), 1.00000 U (weight 0.50000)
  GW, noninteracting G: 0.00007 U (weight 0.00014), 0.50007 U (weight 0.99986)
  GW, mean-field G: 0.49412 U (weight 0.50595), 0.50602 U (weight 0.49405)
  site-spectrum standard deviation: exact 0.50000 U, GW 0.00595 U
  GW site weight within 0.1 U of U/2: noninteracting G 0.99986, mean-field G 1.00000, iterated G 1.00000
Exact density response in place of RPA, t/U = 1e-08
  mean-field G: 0.00000 U (weight 0.50000), 1.00000 U (weight 0.50000)
  noninteracting G: -0.30902 U (weight 0.27639), 0.80902 U (weight 0.72361)
  iterated G: band half-width 1.0000 U
  fourth central moment: iterated G 0.12500 U^4, exact 0.06250 U^4
all assertions hold
```
